Thermal resolution of leakage spectroscopy

Statement

A trap lies in an insulating film of thickness d, at a distance x from the electrode that injects electrons, and carries a leakage current I by elastic tunnelling. Leakage spectroscopy is the measurement of the differential conductance G = dI/dV as a function of the voltage V across the film. Let q be the elementary charge (q > 0), k the Boltzmann constant and T the temperature. Under the five premises listed below, the passage of the trap level through the Fermi level of the injecting electrode produces the conductance peak

G(V) = Gₚ / cosh²[qb(V − Vₚ)/(2kT)],   b = x/d.   (1)

The lever arm b is the fraction of the voltage dropped between the injecting electrode and the trap. The full width of the peak at half maximum is

ΔV = 4 ln(1 + √2) kT/(qb) ≈ 3.53 kT/(qb).   (2)

The position and height of the peak are

Vₚ = (E₀ − kT ln λ)/(qb),   Gₚ = qbIₛ/(4kT),   (3)

with

λ = (gΓ₁ + Γ₂)/(Γ₁ + Γ₂),   Iₛ = qgΓ₁Γ₂/(gΓ₁ + Γ₂).   (4)

Here E₀ is the height of the trap level above the Fermi level at zero bias, g is its degeneracy, and Γ₁ and Γ₂ are the tunnelling rates to the injecting and the collecting electrode. The width contains none of E₀, g, Γ₁ and Γ₂. Two independent traps that are alike except for their level energies give two separate maxima when the energies differ by more than 2 ln(2 + √3) kT ≈ 2.63 kT, and a single maximum otherwise.

Premises and conventions

1. The electrodes are ideal planar metals, each in internal equilibrium at the temperature T. Electrode 1 is grounded and electrode 2 is at the potential V, so their Fermi levels obey μ₂ = μ₁ − qV. For V > 0 electrons pass from 1 to 2, and I is counted positive for this flow.

2. The film has a uniform permittivity, and all charge in it other than that on the trap stays fixed when the bias changes. The trap is a point at distance x from electrode 1, with 0 < x < d.

3. The trap has one level with g equivalent states and holds at most one electron. A nondegenerate level has g = 1, and a spin-degenerate level has g = 2. The level is sharp: its lifetime width is taken to be much smaller than the thermal energy, ħg(Γ₁ + Γ₂) ≪ kT, and is set to zero. The occupation obeys a rate equation for successive, independent tunnelling events.

4. Tunnelling is elastic, so the trap exchanges electrons with electrode states at the energy of its level. The rate at which an electron leaves the trap for electrode i, when those states are empty, is Γᵢ. Both rates are independent of the bias.

5. The level lies far above the Fermi level at zero bias, E₀ ≫ kT. Equations (1) to (4) are the limiting forms for large E₀/kT at fixed b, g, Γ₁ and Γ₂.

Proof

Step 1. The bias moves the level by −qbV.

Let s be the distance from electrode 1. Poisson's equation is linear, so the potential in the film is the sum of its zero-bias value and a part φ(s) caused by the bias. By premise 2 the bias adds no charge to the film, and φ obeys d²φ/ds² = 0, from which the uniform permittivity has cancelled. Premise 1 gives φ(0) = 0 and φ(d) = V. Hence φ(s) = Vs/d, and at the trap φ = bV.

An electron has the charge −q, so the level energy E changes by −qbV. By the same superposition, built-in fields and the image energy of the trapped electron are independent of V, and they are included in E₀. The heights of the level above the two Fermi levels, in units of kT, are therefore

u₁ = (E − μ₁)/kT = (E₀ − qbV)/kT,
u₂ = (E − μ₂)/kT = [E₀ + q(1 − b)V]/kT.   (5)

The electrode states at the energy of the level are occupied with the Fermi–Dirac probabilities

fᵢ = 1/(1 + exp uᵢ),   i = 1, 2.   (6)

Step 2. The stationary current follows from the rate equation.

Let P be the probability that the trap holds an electron. An occupied trap empties into electrode i at the rate Γᵢ(1 − fᵢ), because the final state must be vacant. By the golden rule the reverse transition has the same squared matrix element, and it needs an occupied electrode state. Each of the g states of an empty trap is thus filled from electrode i at the rate Γᵢfᵢ. The net flow of electrons from electrode i into the trap is

Jᵢ = Γᵢ[gfᵢ(1 − P) − (1 − fᵢ)P].   (7)

In the stationary state dP/dt = J₁ + J₂ = 0. This equation is linear in P and gives

P = g(Γ₁f₁ + Γ₂f₂)/D,
1 − P = [Γ₁(1 − f₁) + Γ₂(1 − f₂)]/D,

where

D = Γ₁[1 + (g − 1)f₁] + Γ₂[1 + (g − 1)f₂].

The current is I = qJ₁. When P and 1 − P are inserted into (7), the two terms containing Γ₁f₁(1 − f₁) cancel. The remaining terms contain f₁(1 − f₂) − f₂(1 − f₁) = f₁ − f₂, so that

I = qgΓ₁Γ₂(f₁ − f₂)/D.   (8)

Step 3. The collecting electrode is empty at the energy of the level.

Eliminating V between the two lines of (5) gives

u₂ = E₀/(bkT) − (1 − b)u₁/b.

The region of alignment with μ₁ is a bounded range of u₁ around zero. Throughout that range u₂ grows without bound as E₀/kT grows. From (5) and (6),

f₂ < exp(−u₂),
(kT/q)|df₂/dV| = (1 − b)f₂(1 − f₂) < exp(−u₂),

so both f₂ and its slope tend to zero in the limit of premise 5. The denominator of (8) is at least Γ₁ + Γ₂, which makes I a smooth function of f₁ and f₂. The limits of the current and of the conductance are therefore both obtained by putting f₂ = 0:

I = qgΓ₁Γ₂f₁/[Γ₁ + Γ₂ + (g − 1)Γ₁f₁].   (9)

Step 4. The current is a step with the shape of a Fermi function.

Divide the numerator and denominator of (9) by f₁ and use 1/f₁ = 1 + exp u₁:

I = qgΓ₁Γ₂/[gΓ₁ + Γ₂ + (Γ₁ + Γ₂) exp u₁].

Taking the factor gΓ₁ + Γ₂ out of the denominator and using the definitions (4) gives

I = Iₛ/[1 + exp(−z)],   z = ln λ − u₁ = qb(V − Vₚ)/kT,   (10)

with Vₚ as in (3). The current rises to the plateau Iₛ and has half that value at Vₚ. The rates and the degeneracy set the height of the step and displace it along the voltage axis, while its voltage scale is kT/(qb).

Step 5. Differentiation gives the peak and its width.

Since Iₛ and λ are independent of V by premise 4, and dz/dV = qb/kT,

G = (qbIₛ/kT) h(z),
h(z) = exp(−z)/[1 + exp(−z)]² = 1/[4 cosh²(z/2)].   (11)

The function h is even and falls monotonically with |z| from h(0) = 1/4. This proves (1) and (3).

Half of the maximum is reached where cosh(z/2) = √2. With w = exp(z/2) this condition reads w² − 2√2 w + 1 = 0. Its roots are √2 + 1 and √2 − 1, which are reciprocals of each other. The two half-maximum points are thus z = ±2 ln(1 + √2), a distance 4 ln(1 + √2) apart. Multiplying by dV/dz = kT/(qb) proves (2).

Step 6. Two peaks separate above a definite energy difference.

Take two traps with the same b, g, Γ₁ and Γ₂, whose levels differ by δE. They are independent in the sense that their currents add and neither shifts the level of the other. Measure z from the midpoint of the two peaks and put a = δE/(2kT). The total conductance is proportional to S = h(z − a) + h(z + a).

Write h(z) = 1/[2(1 + cosh z)], C = cosh z and A = cosh a. The addition theorems give

cosh(z − a) + cosh(z + a) = 2CA,
cosh(z − a) cosh(z + a) = C² + A² − 1.

Bringing the two terms of S over a common denominator, and then differentiating, yields

S = (1 + CA)/(C + A)²,
dS/dC = (A² − 2 − AC)/(C + A)³.

The variable C increases with |z| from C = 1. The numerator of dS/dC decreases with C, starting from the value (A − 2)(A + 1). For A ≤ 2 it is negative for every C > 1, and S has a single maximum at z = 0. For A > 2 it is positive up to C = A − 2/A and negative beyond, and S has two maxima with a minimum between them. The threshold A = 2 means a = ln(2 + √3), so two maxima appear when

δE > 2 ln(2 + √3) kT.   (12)

By (3), the two values of Vₚ then differ by more than 2 ln(2 + √3) kT/(qb). This completes the proof.

Consequences

The width on the scale of level energy is qbΔV ≈ 3.53 kT, whatever the position of the trap. On the voltage scale it exceeds 3.53 kT/q, because b < 1, and approaches that value as the trap approaches the collecting electrode.

The width is proportional to T and the height to 1/T, while the area under the peak is Iₛ by (10). Height and width obey GₚΔV = Iₛ ln(1 + √2).

The level is aligned with μ₁ at V = E₀/(qb). Since λ = 1 + (g − 1)Γ₁/(Γ₁ + Γ₂) lies between 1 and g, the peak lies below this voltage by at most kT ln g/(qb). It is at alignment for g = 1, and tends to alignment for any g as Γ₁/Γ₂ tends to zero.

For V < 0 electrode 2 injects, and (5) shows that the level lies E₀ − q(1 − b)|V| above μ₂. The proof then applies with b replaced by 1 − b and with Γ₁ and Γ₂ exchanged. The reverse peak has the position and width

Vₚ′ = −(E₀ − kT ln λ′)/[q(1 − b)],
ΔV′ = 4 ln(1 + √2) kT/[q(1 − b)],   (13)

where λ′ = (gΓ₂ + Γ₁)/(Γ₁ + Γ₂). The two widths locate the trap without knowledge of the temperature, through x/d = ΔV′/(ΔV + ΔV′).

Numerical illustration

Consider an Al₂O₃ film of thickness d = 3 nm at T = 150 K, modelled as a uniform dielectric between ideal metals. Its permittivity does not enter, by step 1. The trap is a model defect near the far electrode, with the assumed parameters x = 2.4 nm, E₀ = 0.3 eV, g = 2, Γ₁ = 1 × 10⁴ s⁻¹ and Γ₂ = 1 × 10¹⁰ s⁻¹. The results below belong to this model.

The lever arm is b = 0.80 and the thermal energy is kT = 12.9 meV. Premise 3 is met with ħg(Γ₁ + Γ₂)/kT = 0.0010, and premise 5 with E₀/kT = 23.2. Between the half-maximum points of the forward peak, f₂ does not exceed 3.9 × 10⁻¹³.

Equations (3) and (4) give a current step of Iₛ = 3.20 × 10⁻¹⁵ A and a conductance peak of height Gₚ = 4.96 × 10⁻¹⁴ S at Vₚ = 375 mV. The peak lies 1.6 × 10⁻⁸ V below alignment. By (2) its full width is

ΔV = 57.0 mV,

compared with the lower bound of 45.6 mV at this temperature. By (12), a second trap of the same kind at the same depth gives a separate maximum if its level differs by more than 34.0 meV, which corresponds to 42.6 mV on the voltage axis.

In the opposite polarity the same trap is close to the injecting electrode and has the lever arm 1 − b = 0.20. Equation (13) places the peak at a reverse voltage of magnitude 1.46 V and gives it the width ΔV′ = 228 mV, which is 4.0 times the forward width. Locating the half-maximum points numerically on the derivative of the full current (8), with both Fermi functions kept, gives 57.0 mV in the forward and 228 mV in the reverse direction, in agreement with (2) and (13).